# Stress around a spherical cavity under remote tension

**Lecturer:** The problem is a spherical cavity of radius $a$ in an unbounded body under a remote uniaxial tension $S$ along $z$. These are the premises. The body is homogeneous, isotropic and linearly elastic, with shear modulus $\mu>0$ and Poisson ratio $-1<\nu<1/2$. Strains are small, there is no body force, and the cavity wall is free of traction. Tensile stress counts as positive.

The origin is the centre of the cavity, $\mathbf x$ is the position vector, $r=|\mathbf x|$, and $\mathbf k$ is the unit vector along $z$. With displacement $\mathbf u$, Hooke's law reads

$$\sigma_{ij}=\lambda\,\delta_{ij}\nabla\!\cdot\mathbf u+\mu(\partial_i u_j+\partial_j u_i),\qquad \lambda=\frac{2\mu\nu}{1-2\nu}.$$

Setting the divergence of the stress to zero gives Navier's equation,

$$(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\mathbf u)=0 .$$

**Student:** The remote stress doesn't vanish at infinity. How do you work with decaying functions?

**Lecturer:** By superposition. The uniform stress $\sigma_{zz}=S$, with all other components zero, is constant and therefore in equilibrium. I write the total stress as this uniform part plus a disturbance, and from here on $\mathbf u$ is the displacement of the disturbance. It must decay, and its traction on the wall must cancel that of the uniform part.

## Is a guess good enough?

**Student:** You are going to guess the disturbance. Another guess might satisfy the same conditions and give another stress.

**Lecturer:** It can't, within the class of disturbances whose displacement is $O(1/r)$ and whose stress is $O(1/r^2)$. Suppose two of them meet the conditions, and call their difference $\mathbf w$, with strain $\varepsilon_{ij}$ and stress $\tau_{ij}$. Equilibrium and the divergence theorem give

$$\int \tau_{ij}\varepsilon_{ij}\,dV=\oint w_i\tau_{ij}n_j\,dA ,$$

where the surface consists of the wall and a large sphere of radius $R$. On the wall the traction of $\mathbf w$ is zero. On the large sphere the integrand is $O(R^{-3})$ and the area grows as $R^2$, so that part tends to zero.

**Student:** A zero integral could come from positive and negative regions.

**Lecturer:** Not here. The integrand is $\lambda(\varepsilon_{kk})^2+2\mu\,\varepsilon_{ij}\varepsilon_{ij}$. It is positive for every nonzero strain if $\mu>0$ and

$$3\lambda+2\mu=\frac{2\mu(1+\nu)}{1-2\nu}>0,$$

which the premises ensure. Hence the strain of $\mathbf w$ vanishes everywhere, $\mathbf w$ is a rigid motion, and its decay makes it zero. Any decaying field that meets the conditions is the solution.

## Three decaying fields

**Lecturer:** Away from the origin $1/r$ is harmonic, and so are its derivatives. The origin lies inside the cavity, so these functions are regular in the solid. I use

$$\phi=\partial_z^2\frac1r=\frac{3z^2-r^2}{r^5}.$$

The gradient of a harmonic function has zero divergence and zero Laplacian, so it satisfies Navier's equation. That gives two fields:

$$\mathbf u_1=-\nabla\frac1r=\frac{\mathbf x}{r^3},$$

$$\mathbf u_2=\nabla\phi=\frac{6z\,\mathbf k+3\mathbf x}{r^5}-\frac{15z^2\mathbf x}{r^7}.$$

**Student:** Neither of them changes the volume of a material element. Why should the disturbance have that property?

**Lecturer:** It need not, so I build a third field with nonzero divergence. Try $\mathbf x\phi+c\,z\mathbf k/r^3$ with a constant $c$. Since $\phi$ is homogeneous of degree $-3$, Euler's theorem gives

$$\nabla\!\cdot(\mathbf x\phi)=3\phi+\mathbf x\cdot\nabla\phi=3\phi-3\phi=0 .$$

The other part has divergence $c\,\partial_z(z/r^3)=-c\,\phi$. For the Laplacian, $\nabla^2(\mathbf x\phi)=2\nabla\phi+\mathbf x\nabla^2\phi=2\nabla\phi$, while $z/r^3=-\partial_z(1/r)$ is harmonic. Navier's equation becomes

$$2(1-2\nu)\nabla\phi-c\,\nabla\phi=0,$$

so $c=2(1-2\nu)$. Adding $\mathbf u_1$, which is itself a solution, turns $\mathbf x\phi$ into $3z^2\mathbf x/r^5$:

$$\mathbf u_3=\frac{3z^2\mathbf x}{r^5}+2(1-2\nu)\frac{z\,\mathbf k}{r^3},\qquad \nabla\!\cdot\mathbf u_3=-2(1-2\nu)\phi .$$

The trial disturbance is $\mathbf u=A\mathbf u_1+B\mathbf u_2+C\mathbf u_3$.

## The traction on a sphere

**Student:** Now you need all the stress components in spherical coordinates.

**Lecturer:** The traction is enough. Let $\mathbf t$ be the traction on a sphere $r=$ constant with normal $\mathbf x/r$. Reversing the normal changes its sign, which doesn't affect the condition of zero traction. Multiplying Hooke's law by $x_j$ and summing over $j$,

$$r\,t_i=\lambda x_i\nabla\!\cdot\mathbf u+\mu\left(x_j\partial_iu_j+x_j\partial_ju_i\right).$$

The product rule gives $x_j\partial_iu_j=\partial_i(\mathbf x\cdot\mathbf u)-u_i$. If $\mathbf u$ is homogeneous of degree $m$, Euler's theorem gives $x_j\partial_ju_i=m\,u_i$. Therefore

$$r\,\mathbf t=\lambda\,\mathbf x\,\nabla\!\cdot\mathbf u+\mu\left[\nabla(\mathbf x\cdot\mathbf u)+(m-1)\mathbf u\right].$$

For $\mathbf u_1$, $m=-2$ and $\mathbf x\cdot\mathbf u_1=1/r$, so

$$r\,\mathbf t_1=\mu\left[-\frac{\mathbf x}{r^3}-\frac{3\mathbf x}{r^3}\right]=-\frac{4\mu\,\mathbf x}{r^3}.$$

For $\mathbf u_2$, $m=-4$ and $\mathbf x\cdot\nabla\phi=-3\phi$, so

$$r\,\mathbf t_2=\mu\left[-3\nabla\phi-5\nabla\phi\right]=-8\mu\nabla\phi .$$

**Student:** And the third one, where $\lambda$ enters? I expect a mess.

**Lecturer:** Here $m=-2$, $\mathbf x\cdot\mathbf u_3=(5-4\nu)z^2/r^3$ and $\lambda\nabla\!\cdot\mathbf u_3=-4\mu\nu\phi$. Inserting these,

$$\frac{r\,\mathbf t_3}{\mu}=-4\nu\left(\frac{3z^2}{r^5}-\frac1{r^3}\right)\mathbf x+(5-4\nu)\left(\frac{2z\mathbf k}{r^3}-\frac{3z^2\mathbf x}{r^5}\right)-\frac{9z^2\mathbf x}{r^5}-\frac{6(1-2\nu)z\mathbf k}{r^3}.$$

The terms in $z^2\mathbf x/r^5$ add up to $-12\nu-15+12\nu-9=-24$. Those in $z\mathbf k/r^3$ add up to $10-8\nu-6+12\nu=4(1+\nu)$. What remains is

$$r\,\mathbf t_3=\mu\left[-\frac{24z^2\mathbf x}{r^5}+\frac{4\nu\,\mathbf x}{r^3}+\frac{4(1+\nu)z\,\mathbf k}{r^3}\right].$$

## Freeing the wall

**Lecturer:** The uniform stress contributes $r\,\mathbf t_0=S z\,\mathbf k$. At $r=a$ the total traction contains the vectors $z^2\mathbf x$, $z\mathbf k$ and $\mathbf x$. It vanishes if each coefficient does:

$$\frac{120B}{a^7}-\frac{24C}{a^5}=0,$$

$$S+\mu\left[-\frac{48B}{a^5}+\frac{4(1+\nu)C}{a^3}\right]=0,$$

$$-\frac{4A}{a^3}-\frac{24B}{a^5}+\frac{4\nu C}{a^3}=0 .$$

The first equation gives $B=Ca^2/5$. The second then reads $S=4\mu C(7-5\nu)/(5a^3)$, and the third gives $A=(\nu-6/5)C$. Thus

$$C=\frac{5Sa^3}{4\mu(7-5\nu)},\quad B=\frac{Sa^5}{4\mu(7-5\nu)},\quad A=-\frac{(6-5\nu)Sa^3}{4\mu(7-5\nu)} .$$

**Student:** Three equations for three constants. So there was no luck involved?

**Lecturer:** The traction had no component outside those three vectors, and the equations are solvable because $7-5\nu>0$. The field decays as the uniqueness argument requires, so it is the solution.

## The stress on the wall

**Lecturer:** Let $\theta$ be the angle from the load axis, so that $z=a\cos\theta$ on the wall. Two tangential normal stresses act there: $\sigma_{\varphi\varphi}$ around the axis and $\sigma_{\theta\theta}$ along the meridian. The field is axisymmetric without twist, so $\sigma_{\theta\varphi}=0$. Together with zero traction, this makes both of them principal stresses.

The circumferential strain is the displacement away from the axis divided by the distance from the axis. On the wall it equals

$$\frac{A}{a^3}+B\left(\frac3{a^5}-\frac{15z^2}{a^7}\right)+\frac{3Cz^2}{a^5}=\frac A{a^3}+\frac{3B}{a^5},$$

where $B=Ca^2/5$ has removed the terms in $z^2$. The uniform stress has no circumferential component. Adding $\lambda\nabla\!\cdot\mathbf u=-4\mu\nu C(3\cos^2\theta-1)/a^3$ to $2\mu$ times this strain gives

$$\sigma_{\varphi\varphi}=\frac{S}{2(7-5\nu)}\left[15\nu-3-30\nu\cos^2\theta\right].$$

**Student:** The stress along the load at the equator is the other one. Do you differentiate again?

**Lecturer:** The trace supplies it. Since $\sigma_{rr}=0$ on the wall,

$$\sigma_{\theta\theta}+\sigma_{\varphi\varphi}=S+(3\lambda+2\mu)\nabla\!\cdot\mathbf u=S-\frac{5(1+\nu)S}{7-5\nu}(3\cos^2\theta-1).$$

Over the common denominator the right side is $S[24-30(1+\nu)\cos^2\theta]/[2(7-5\nu)]$. Subtracting $\sigma_{\varphi\varphi}$ leaves

$$\sigma_{\theta\theta}=\frac{S}{2(7-5\nu)}\left[27-15\nu-30\cos^2\theta\right].$$

At the equator, $\theta=\pi/2$, the meridian runs parallel to the load, so

$$\boxed{\sigma_{zz}^{\rm equator}=\frac{27-15\nu}{2(7-5\nu)}\,S}$$

At the poles, $\cos^2\theta=1$, both tangential stresses take the same value:

$$\boxed{\sigma_{\theta\theta}^{\rm pole}=\sigma_{\varphi\varphi}^{\rm pole}=-\frac{3+15\nu}{2(7-5\nu)}\,S}$$

**Student:** You picked the equator because the answer is known to be there. Could the tension be higher elsewhere on the wall?

**Lecturer:** Compare the brackets, taking $S>0$. That of $\sigma_{\theta\theta}$ is largest at $\cos\theta=0$, with value $27-15\nu$. For $\nu\ge0$ that of $\sigma_{\varphi\varphi}$ is at most $15\nu-3$, which is smaller because $\nu<1$. For $\nu<0$ it is at most $-3-15\nu$, which is again smaller. The equator therefore carries the greatest tension on the wall.

**Student:** And a polar compression, under a pull?

**Lecturer:** For $\nu>-1/5$ the polar stress is negative, by its formula. For $\nu<-1/5$ it would be a tension.

## How far the disturbance reaches

**Lecturer:** The fields $\mathbf u_1$ and $\mathbf u_3$ are of degree $-2$, so their stresses fall as $r^{-3}$. The stress of $\mathbf u_2$ falls as $r^{-5}$. To see both, take a point of the plane $z=0$ at distance $r$ from the centre. There $\phi=-1/r^3$, and

$$\partial_zu_z=\frac{A+2(1-2\nu)C}{r^3}+\frac{9B}{r^5}.$$

Hooke's law then gives

$$\sigma_{zz}=S+2\mu\left[\frac{A+2(1-\nu)C}{r^3}+\frac{9B}{r^5}\right],$$

and with the constants inserted

$$\sigma_{zz}(r)=S\left[1+\frac{4-5\nu}{2(7-5\nu)}\frac{a^3}{r^3}+\frac{9}{2(7-5\nu)}\frac{a^5}{r^5}\right].$$

Since $4-5\nu>0$ for $\nu<1/2$, the $r^{-3}$ term is present, and it sets the decay at large distance.

**Student:** I'd like a check that doesn't reuse your constants. The cavity removes an area $\pi a^2$ that would have carried a force $\pi a^2S$. Where does that force go?

**Lecturer:** Into the rest of the plane. Consider the solid above $z=0$ inside a large hemisphere of radius $R$. The wall transmits no force. On the hemisphere the disturbance stress is $O(R^{-3})$ over an area of order $R^2$, so its force tends to zero. The uniform part pulls there with $\pi R^2S$. The plane must balance this pull, so as $R\to\infty$ the excess stress has to carry

$$\int_a^\infty(\sigma_{zz}-S)\,2\pi r\,dr=\pi a^2S .$$

The profile gives

$$\frac{2\pi S}{2(7-5\nu)}\left[(4-5\nu)a^2+3a^2\right]=\pi a^2S,$$

as required.

**Student:** A larger bubble diverts more force. Surely it also has a higher peak stress?

**Lecturer:** The diverted force grows as $a^2$, but so does the area over which the profile spreads it, because $r$ enters through $a/r$. The peak factor contains neither $a$ nor $\mu$. It does depend on $\nu$:

$$\frac{d}{d\nu}\,\frac{27-15\nu}{2(7-5\nu)}=\frac{15}{(7-5\nu)^2}>0 .$$

Over the range $-1<\nu<1/2$ it rises from $7/4$ towards $13/6$.

## A seed bubble in a silica-glass photomask plate

**Student:** Then put numbers in.

**Lecturer:** Take a model photomask plate of silica glass, with an empty seed bubble of radius 800 nm. The plate is treated as an unbounded body that meets the premises above. The remote tension is 8 MPa, and the assumed Poisson ratio is 0.17.

The concentration factor is 1.988, so the equatorial stress along the load is 15.9 MPa. At each pole the wall carries a tangential compression of 3.61 MPa. The meridional stress changes sign where $\cos^2\theta=(27-15\nu)/30$, which is 25.5 degrees from the load axis.

**Student:** And how far must I go from the bubble before the plate forgets it?

**Lecturer:** Set a threshold: an excess of one hundredth of $S$ in the equatorial plane. With $s=r/a$ the condition is

$$\frac{4-5\nu}{2(7-5\nu)\,s^3}+\frac{9}{2(7-5\nu)\,s^5}=\frac1{100}.$$

Its left side decreases with $s$, so there is one root, $s=$ 3.20. That is a distance of 2560 nm from the bubble's centre. At $r=2a$ the stress along the load is 8.44 MPa, against 15.9 MPa at the wall.